# Why an interstitial impurity can out-yield random incidence in axial channelling: test program

```python
# RESULT UNDER TEST: for a parallel ion beam along a crystal axis, in transverse
# statistical equilibrium, the flux relative to random incidence is
#     F(r) = ln(A0 / A(r)),
# A0 = transverse area per channel, A(r) = area where the continuum potential U
# is lower than at r. An impurity yields more than random where A(r) < A0/e.
# Example: 2 MeV He along <110> of GaAs. Lengths in nm, energies in eV,
# angles in rad unless a name says deg. Transverse energy = E*theta^2 + U.
# Positions in the transverse plane are complex numbers x + i*y.
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad

rng = np.random.default_rng(7)
energy = 2.0e6                      # ion energy
lattice = 0.565                     # rough GaAs lattice constant
vibration = 0.009                   # rough rms thermal amplitude per axis
spread_deg = 0.02                   # rough rms beam divergence per axis
spread = np.radians(spread_deg)
z_ion, z_ga, z_as = 2, 31, 33
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
mass_ratio = sc.m_e / sc.physical_constants["alpha particle mass"][0]
alpha = np.array([0.10, 0.55, 0.35])                  # Moliere screening
beta = np.array([6.0, 1.2, 0.3])

# ---------- geometry: project the three-dimensional crystal along [110] ----------
fcc = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
ga_atoms, as_atoms = fcc, fcc + 0.25


def project(point):
    """Fractional coordinates in the cell (a/sqrt2) x a normal to [110]."""
    return (float((point[0] - point[1]) % 1), float(point[2] % 1))


strings = {project(p): z_ga for p in ga_atoms}
strings.update({project(p): z_as for p in as_atoms})
width, height = lattice / np.sqrt(2), lattice
row_spacing = lattice / np.sqrt(2)
cell_area = width * height
channel_area = cell_area / 2
assert np.isclose(len(strings) / (cell_area * row_spacing), 8 / lattice**3)

tetra_as = np.array([.5, .5, .5])
tetra_ga = np.array([.75, .75, .75])


def nearest(site, atoms):
    delta = atoms - site
    delta -= np.round(delta)
    return np.sqrt((delta**2).sum(1)).min()


assert nearest(tetra_as, as_atoms) < nearest(tetra_as, ga_atoms)
assert nearest(tetra_ga, ga_atoms) < nearest(tetra_ga, as_atoms)
# along [001] both tetrahedral sites lie behind atomic strings
for site in (tetra_as, tetra_ga):
    lateral = np.vstack([ga_atoms, as_atoms])[:, :2] - site[:2]
    lateral -= np.round(lateral)
    assert np.hypot(lateral[:, 0], lateral[:, 1]).min() < 1e-12
# hexagonal sites: midpoints between neighbouring tetrahedral sites
neighbours = np.array([[.75, .75, .75], [.75, .25, .25],
                       [.25, .75, .25], [.25, .25, .75]])
hexagonal = [project((tetra_as + p) / 2) for p in neighbours]
central_share = np.mean([p == (0.0, 0.625) for p in hexagonal])
assert central_share == 0.5

# ---------- thermally averaged continuum potential as a Fourier series ----------
nx, ny = 256, 360
hx, hy = width / nx, height / ny
gx = 2 * np.pi * np.fft.fftfreq(nx, hx)[:, None]
gy = 2 * np.pi * np.fft.fftfreq(ny, hy)[None, :]
g2 = gx**2 + gy**2
thermal = np.exp(-g2 * vibration**2 / 2)


def phase(frac):
    return np.exp(-1j * (gx * frac[0] * width + gy * frac[1] * height))


def to_space(coefficients):
    return np.fft.ifft2(coefficients).real * nx * ny


def screening(z):
    return 0.8853 * bohr / z**(1 / 3)


u_g = np.zeros((nx, ny), complex)
for frac, z in strings.items():
    lorentz = sum(c / (g2 + (b / screening(z))**2) for c, b in zip(alpha, beta))
    u_g += (4 * np.pi * z_ion * z * e2 / (row_spacing * cell_area)
            * lorentz * thermal * phase(frac))
potential = to_space(u_g)
field = -to_space(1j * gx * u_g) - 1j * to_space(1j * gy * u_g)


def direct_potential(frac):
    """Line average of atomic potentials with thermally displaced atoms."""
    nodes, weights = np.polynomial.hermite_e.hermegauss(12)
    weights = weights / np.sqrt(2 * np.pi)
    z_line = np.linspace(-1.2, 1.2, 481)
    total = 0.0
    for (fx, fy), z in strings.items():
        for i in range(-2, 3):
            for j in range(-2, 3):
                dx = (frac[0] - fx + i) * width + vibration * nodes[:, None, None]
                dy = (frac[1] - fy + j) * height + vibration * nodes[None, :, None]
                dist = np.sqrt(dx**2 + dy**2 + z_line**2)
                atom = sum(c * np.exp(-b * dist / screening(z))
                           for c, b in zip(alpha, beta)) * z_ion * z * e2 / dist
                line = atom.sum(2) * (z_line[1] - z_line[0]) / row_spacing
                total += weights @ line @ weights
    return total


for frac in ((0.0, 0.625), (0.0, 0.5)):
    grid_value = potential[round(frac[0] * nx), round(frac[1] * ny)]
    assert abs(direct_potential(frac) / grid_value - 1) < 1e-3

# ---------- accessible area and equilibrium flux ----------
levels = np.sort(potential.ravel())
ranks = (np.arange(levels.size) + 0.5) / levels.size


def accessible(e_perp):
    """Fraction of the transverse area open at a transverse energy."""
    return np.interp(e_perp, levels, ranks)


area_map = accessible(potential)
log_flux = -np.log(area_map)


def exponential_energies(mean, count=40):
    return -mean * np.log(1 - (np.arange(count) + 0.5) / count)


def equilibrium_flux(added):
    """Sum over entry points and added energies of a uniform accessible density."""
    e_perp = np.sort((levels[:, None] + added).ravel())
    density = 1 / accessible(e_perp) / e_perp.size
    tail = np.append(np.cumsum(density[::-1])[::-1], 0.0)
    return tail[np.searchsorted(e_perp, potential)]


sites = {"hexagonal, mid-channel": hexagonal[0],
         "hexagonal, between strings": hexagonal[1],
         "tetrahedral, As neighbours": project(tetra_as),
         "tetrahedral, Ga neighbours": project(tetra_ga),
         "substitutional, Ga": project(ga_atoms[0]),
         "substitutional, As": project(as_atoms[0])}
names = list(sites)
# normalised vibration clouds, averaged over the two equivalent channels
clouds = np.array([to_space(thermal * (phase(f) + phase((f[0] + .5, f[1] + .5))) / 2)
                   for f in sites.values()]).reshape(len(sites), -1)


def site_yields(flux):
    return clouds @ flux.ravel() / flux.size


beam_energy = 2 * energy * spread**2
beam_flux = equilibrium_flux(exponential_energies(beam_energy))
parallel_yield = site_yields(log_flux)
beam_yield = site_yields(beam_flux)
assert abs(beam_flux.mean() - 1) < 0.01
assert np.all(beam_yield[4:] < 0.05)

# cut-off of the central logarithm by impurity vibration
vibration_cap = np.log(channel_area / (2 * np.pi * vibration**2)) + np.euler_gamma
assert abs(vibration_cap - parallel_yield[0]) < 0.1
# cut-off by beam spread
lowest = np.unravel_index(potential.argmin(), potential.shape)
h_xx, h_yy, h_xy = (to_space(-k * u_g)[lowest] for k in (gx**2, gy**2, gx * gy))
root_det = np.sqrt(h_xx * h_yy - h_xy**2)


def peak_formula(mean):
    return np.log(channel_area * root_det / (2 * np.pi * mean)) + np.euler_gamma


def peak_numeric(mean):
    return np.mean([np.mean(1 / accessible(levels + e))
                    for e in exponential_energies(mean)])


assert abs(peak_formula(0.1) - peak_numeric(0.1)) < 0.15

# ---------- transverse heating by valence electrons ----------
electrons = 32 / lattice**3                            # per nm^3
plasmon = sc.hbar * np.sqrt(electrons * 1e27 * sc.e**2
                            / (sc.epsilon_0 * sc.m_e)) / sc.e
mv2 = 2 * energy * mass_ratio                          # electron mass * speed^2
t_max = 2 * mv2
prefactor = 2 * np.pi * z_ion**2 * e2**2 * electrons / mv2
stopping = 2 * prefactor * np.log(t_max / plasmon)
heating = prefactor * mass_ratio * (np.log(t_max / plasmon) - 1 + plasmon / t_max)
b_half = z_ion * e2 / mv2                              # impact parameter for 90 deg
b_max = b_half * np.sqrt(t_max / plasmon - 1)


def transverse_gain(b):
    angle = 2 * np.arctan(b_half / b)
    return 2 * np.pi * b * electrons * mv2 * np.sin(angle)**2 / 2 * mass_ratio


assert abs(quad(transverse_gain, 0, b_max)[0] / heating - 1) < 1e-5

# ---------- trajectories in the continuum potential ----------
step = 0.5
cuts = np.array([0.02, 0.10, np.exp(-1)])


def interpolate(grid, pos):
    fx, fy = pos.real / hx, pos.imag / hy
    ix, iy = np.floor(fx).astype(int), np.floor(fy).astype(int)
    fx, fy = fx - ix, fy - iy
    i0, i1, j0, j1 = ix % nx * ny, (ix + 1) % nx * ny, iy % ny, (iy + 1) % ny
    flat = grid.ravel()
    return ((1 - fx) * ((1 - fy) * flat[i0 + j0] + fy * flat[i0 + j1])
            + fx * ((1 - fy) * flat[i1 + j0] + fy * flat[i1 + j1]))


def trajectories(count, depth, sigma, mixing=False, heat=0.0):
    """Yields and inner-area populations every 10 nm; mean inner energy drift."""
    number = np.arange(count)
    pos = ((number * 0.7548776662 + rng.random()) % 1 * width
           + 1j * ((number * 0.5698402910 + rng.random()) % 1) * height)
    theta = sigma * (rng.normal(size=count) + 1j * rng.normal(size=count))
    start = energy * abs(theta)**2 + interpolate(potential, pos)
    kick = np.sqrt(heat * step / (2 * energy))
    depths, yields, inner = [], [], []
    for k in range(1, round(depth / step) + 1):
        pos = pos + 0.5 * step * theta
        theta = theta + step * interpolate(field, pos) / (2 * energy)
        pos = pos + 0.5 * step * theta
        if heat:
            theta = theta + kick * (rng.normal(size=count) + 1j * rng.normal(size=count))
        if k % 20 == 0:
            if mixing:      # random turn of direction at fixed transverse energy
                turn = np.exp(2j * np.pi * rng.random(count))
                theta = np.where(rng.random(count) < 0.25, theta * turn, theta)
            index = (np.rint(pos.real / hx).astype(int) % nx * ny
                     + np.rint(pos.imag / hy).astype(int) % ny)
            depths.append(k * step)
            yields.append(clouds[:, index].mean(1))
            inner.append([(area_map.ravel()[index] < c).mean() for c in cuts])
    final = energy * abs(theta)**2 + interpolate(potential, pos)
    low = accessible(start) < 0.1
    drift = np.mean(abs(final - start)[low])
    return np.array(depths), np.array(yields), np.array(inner), drift


# logarithmic law, parallel beam (tolerance: sampling noise of 6000 ions)
depths, _, inner, drift = trajectories(6000, 2000, 0.0, mixing=True)
assert drift < 0.05
inner_sim = inner[depths > 800].mean(0) / cuts
inner_law = 1 + np.log(1 / cuts)
assert np.all(abs(inner_sim / inner_law - 1) < 0.08)
# site yields with beam spread (small vibration clouds: larger sampling noise)
depths, yields, _, _ = trajectories(6000, 2000, spread, mixing=True)
mixed_yield = yields[depths > 800].mean(0)
for k in (0, 2, 3):
    assert abs(mixed_yield[k] / beam_yield[k] - 1) < 0.12
# real smooth channel, without and with electronic scattering
depths, smooth, _, _ = trajectories(10000, 600, spread)
_, heated, _, _ = trajectories(10000, 600, spread, heat=heating)
focus = (depths >= 60) & (depths <= 110)
layer = depths >= 200
smooth_layer, heated_layer = smooth[layer].mean(0), heated[layer].mean(0)
assert 1 < heated_layer[0] < smooth_layer[0]

# ---------- printed numbers ----------
print(f"ion energy {energy/1e6:.1f} MeV; lattice constant {lattice:.3f} nm (rough)")
print(f"rms vibration per axis {vibration:.3f} nm; beam spread {spread_deg:.2f} deg (rough)")
print(f"string atom spacing {row_spacing:.4f} nm; area per channel {channel_area:.4f} nm^2")
print(f"screening lengths Ga, As: {screening(z_ga):.5f}, {screening(z_as):.5f} nm")
print(f"potential minimum {levels[0]:.2f} eV; maximum {levels[-1]:.1f} eV")
for k in (0, 1, 2, 3):
    f = sites[names[k]]
    i, j = round(f[0] * nx), round(f[1] * ny)
    print(f"{names[k]}: U-Umin {potential[i, j]-levels[0]:.3f} eV, "
          f"A/A0 {area_map[i, j]:.4f}")
print(f"share of hexagonal orientations at mid-channel {central_share:.2f}")
print("Mean flux in innermost area fraction: law, randomised trajectories")
for c, law, sim in zip(cuts, inner_law, inner_sim):
    print(f"  fraction {c:.3f}: {law:.3f}, {sim:.3f}")
print(f"mean transverse energy from beam spread {beam_energy:.3f} eV")
print(f"mid-channel yield, parallel beam: vibration formula {vibration_cap:.2f}, "
      f"numeric {parallel_yield[0]:.2f}")
print(f"peak flux at potential minimum, spread beam: formula "
      f"{peak_formula(beam_energy):.2f}, numeric {peak_numeric(beam_energy):.2f}")
print(f"area fraction with flux above random: parallel {np.mean(log_flux > 1):.3f}, "
      f"spread beam {np.mean(beam_flux > 1):.3f}")
print("Yields relative to random: parallel eq., spread eq., randomised traj.,")
print("  then 200-600 nm smooth traj., 200-600 nm with electron scattering")
for k, name in enumerate(names):
    print(f"  {name}: {parallel_yield[k]:.3f}, {beam_yield[k]:.3f}, "
          f"{mixed_yield[k]:.3f}, {smooth_layer[k]:.3f}, {heated_layer[k]:.3f}")
print(f"hexagonal orientation average, spread eq. {beam_yield[:2].mean():.2f}, "
      f"with scattering {heated_layer[:2].mean():.2f}")
print(f"mid-channel yield at first focus, 60-110 nm: smooth {smooth[focus, 0].mean():.2f}, "
      f"with scattering {heated[focus, 0].mean():.2f}")
print("Tilt of a parallel beam: added energy, mid-channel and As-tetrahedral yield")
for tilt in (0.05, 0.10, 0.20, 0.40):
    added = energy * np.radians(tilt)**2
    tilted = site_yields(equilibrium_flux(np.array([added])))
    print(f"  {tilt:.2f} deg: {added:.2f} eV, {tilted[0]:.2f}, {tilted[2]:.2f}")
critical = np.degrees(np.sqrt(2 * z_ion * 32 * e2 / (energy * row_spacing)))
print(f"characteristic string angle for mean Z = 32: {critical:.2f} deg")
print(f"valence electrons {electrons:.0f} per nm^3; plasmon energy {plasmon:.1f} eV")
print(f"transverse heating {heating:.5f} eV/nm; gain by 400 nm {400*heating:.2f} eV")
print(f"valence stopping {stopping:.0f} eV/nm; loss by 400 nm "
      f"{100*400*stopping/energy:.1f} percent of ion energy")
near = 4 * np.pi * (2 * vibration)**2 / cell_area
print(f"ions entering within two vibration amplitudes of a string: {100*near:.1f} percent")
print("OK")
```

Output:

```
ion energy 2.0 MeV; lattice constant 0.565 nm (rough)
rms vibration per axis 0.009 nm; beam spread 0.02 deg (rough)
string atom spacing 0.3995 nm; area per channel 0.1129 nm^2
screening lengths Ga, As: 0.01491, 0.01461 nm
potential minimum 7.96 eV; maximum 476.3 eV
hexagonal, mid-channel: U-Umin 0.000 eV, A/A0 0.0000
hexagonal, between strings: U-Umin 14.922 eV, A/A0 0.4174
tetrahedral, As neighbours: U-Umin 3.950 eV, A/A0 0.1234
tetrahedral, Ga neighbours: U-Umin 3.917 eV, A/A0 0.1226
share of hexagonal orientations at mid-channel 0.50
Mean flux in innermost area fraction: law, randomised trajectories
  fraction 0.020: 4.912, 4.934
  fraction 0.100: 3.303, 3.310
  fraction 0.368: 2.000, 2.001
mean transverse energy from beam spread 0.487 eV
mid-channel yield, parallel beam: vibration formula 5.98, numeric 5.96
peak flux at potential minimum, spread beam: formula 4.65, numeric 4.73
area fraction with flux above random: parallel 0.368, spread beam 0.376
Yields relative to random: parallel eq., spread eq., randomised traj.,
  then 200-600 nm smooth traj., 200-600 nm with electron scattering
  hexagonal, mid-channel: 5.960, 4.497, 4.475, 5.297, 3.572
  hexagonal, between strings: 0.848, 0.876, 0.852, 0.843, 0.841
  tetrahedral, As neighbours: 2.092, 2.122, 2.128, 1.915, 2.008
  tetrahedral, Ga neighbours: 2.100, 2.130, 2.143, 1.931, 2.015
  substitutional, Ga: 0.010, 0.010, 0.010, 0.014, 0.014
  substitutional, As: 0.008, 0.008, 0.008, 0.011, 0.012
hexagonal orientation average, spread eq. 2.69, with scattering 2.21
mid-channel yield at first focus, 60-110 nm: smooth 8.73, with scattering 7.11
Tilt of a parallel beam: added energy, mid-channel and As-tetrahedral yield
  0.05 deg: 1.52 eV, 3.15, 2.19
  0.10 deg: 6.09 eV, 2.06, 2.04
  0.20 deg: 24.37 eV, 1.35, 1.35
  0.40 deg: 97.48 eV, 1.07, 1.07
characteristic string angle for mean Z = 32: 0.87 deg
valence electrons 177 per nm^3; plasmon energy 15.6 eV
transverse heating 0.00755 eV/nm; gain by 400 nm 3.02 eV
valence stopping 143 eV/nm; loss by 400 nm 2.9 percent of ion energy
ions entering within two vibration amplitudes of a string: 1.8 percent
OK
```
